# Thickness at which the potential drop across a polar AlN layer equals its band gap: a numerical check

```python
"""
Result under test: a wide polar layer without compensating free charge has a
potential drop equal to its band gap at the thickness
    t_crit = eps0 * eps_r * E_gap / (e * P0).
P0     zero-field polarization along the layer normal (C/m^2)
eps_r  static relative permittivity, eps_r = 1 + chi
E_gap  band gap; its value in eV equals the required drop in volts
The gap and permittivity of AlN are rough input values.
"""
import numpy as np
from scipy.constants import e, epsilon_0, physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar

nm = 1e-9
bohr = physical_constants["Bohr radius"][0]
P0 = 0.08
gap_volts = 6.0
eps_r = 9.0
chi = eps_r - 1.0


def critical_thickness(polarization, gap, permittivity):
    return epsilon_0 * permittivity * gap / polarization


field = P0 / (epsilon_0 * eps_r)
t_crit = critical_thickness(P0, gap_volts, eps_r)
t_bare = critical_thickness(P0, gap_volts, 1.0)

# Two displaced uniform charge blocks: potential drop from Gauss's law,
# compared with the drop of two sheets carrying the dipole density.
cell = 0.001 * nm
block_cells, shift_cells = 6000, 10
rho = P0 / (shift_cells * cell)
charge = np.zeros(block_cells + shift_cells)
charge[:block_cells] -= rho
charge[shift_cells:] += rho
edge_field = np.concatenate(([0.0], np.cumsum(charge) * cell / epsilon_0))
block_drop = -np.sum(0.5 * (edge_field[1:] + edge_field[:-1])) * cell
sheet_drop = P0 * block_cells * cell / epsilon_0
assert abs(block_drop / sheet_drop - 1) < 1e-8
assert abs(edge_field[-1]) < 1e-8 * np.max(np.abs(edge_field))

# Induced polarization from minimizing the energy, in units of P0.
response = minimize_scalar(
    lambda x: 0.5 * (1 + x) ** 2 + 0.5 * x ** 2 / chi,
    bracket=(-1.0, 0.0))
net_polarization = P0 * (1 + response.x)
assert abs(net_polarization / (P0 / eps_r) - 1) < 1e-6

# Coulomb integration over two oppositely charged discs of finite radius.
radius = 1e4 * nm


def disc_drop(thickness, face_charge):
    """Potential difference between the centres of the two discs."""
    def integrand(u):
        return 1 - u / np.sqrt(u * u + 1)
    u_max = radius / thickness
    near = quad(integrand, 0, 10)[0]
    far = quad(integrand, 10, u_max, limit=200)[0]
    return face_charge / epsilon_0 * thickness * (near + far)


t_numeric = brentq(
    lambda t: disc_drop(t, net_polarization) - gap_volts,
    0.1 * nm, 50 * nm, xtol=1e-15)
# The finite disc radius leaves a relative error of order thickness/radius.
assert abs(t_numeric / t_crit - 1) < 1e-3


# Charge transfer between the faces, found by minimizing the field energy,
# the polarization energy and the gap cost of the moved charge. Confinement
# and band filling are left out; in a real layer they delay and reduce the
# transfer, and the drop can exceed the gap.
def transferred_fraction(thickness):
    """Transferred charge per area divided by P0, at minimum energy."""
    gap_cost = gap_volts * epsilon_0 / (P0 * thickness)

    def energy(v):
        induced, moved = v
        return (0.5 * (1 + induced - moved) ** 2
                + 0.5 * induced ** 2 / chi + gap_cost * moved)

    best = minimize(energy, [-0.5, 0.2], method="L-BFGS-B",
                    bounds=[(-2, 2), (0, 1)],
                    options={"ftol": 1e-15, "gtol": 1e-9})
    return best.x[1], best.x[0]


below, _ = transferred_fraction(0.9 * t_numeric)
above, _ = transferred_fraction(1.1 * t_numeric)
double, double_induced = transferred_fraction(2 * t_crit)
assert below < 1e-4
assert above > 0.05
assert abs(above - (1 - 1 / 1.1)) < 2e-3
assert abs(double - 0.5) < 1e-3
double_drop = P0 * (1 + double_induced - double) * 2 * t_crit / epsilon_0
assert abs(double_drop / gap_volts - 1) < 1e-3

t_low = critical_thickness(P0, gap_volts - 0.5, eps_r - 0.5)
t_high = critical_thickness(P0, gap_volts + 0.5, eps_r + 0.5)

print("INPUTS")
print(f"zero-field polarization P0: {P0:.2f} C/m^2")
print(f"band gap of AlN (rough): {gap_volts:.0f} eV")
print(f"static relative permittivity of AlN (rough): {eps_r:.0f}")
print(f"vacuum permittivity: {epsilon_0:.4e} F/m")
print(f"elementary charge: {e:.4e} C")
print("RESULTS")
print(f"P0 as elementary charges per area: {P0 / e * nm**2:.3f} nm^-2")
print(f"net face charge after response: {P0 / eps_r:.5f} C/m^2")
print(f"field in the layer: {field * nm:.3f} V/nm")
print(f"critical thickness: {t_crit / nm:.2f} nm")
print(f"critical thickness: {t_crit / bohr:.0f} bohr")
print(f"lower value (gap 5.5 eV, eps_r 8.5): {t_low / nm:.1f} nm")
print(f"upper value (gap 6.5 eV, eps_r 9.5): {t_high / nm:.1f} nm")
print("WITHOUT DIELECTRIC RESPONSE (eps_r = 1)")
print(f"field: {P0 / epsilon_0 * nm:.2f} V/nm")
print(f"thickness: {t_bare / nm:.2f} nm")
print("INDEPENDENT NUMERICAL CHECKS (no confinement or band filling)")
print(f"disc radius in Coulomb integration: {radius / nm:.0f} nm")
print(f"thickness from integration and root search: {t_numeric / nm:.3f} nm")
print(f"transferred fraction of P0 at 0.9 t_crit: {below:.3f}")
print(f"transferred fraction of P0 at 1.1 t_crit: {above:.3f}")
print(f"transferred fraction of P0 at 2 t_crit: {double:.3f}")
print(f"transferred electrons at 2 t_crit: {double*P0/e*nm**2:.3f} nm^-2")
print(f"potential drop at 2 t_crit: {double_drop:.2f} V")
print("all tests passed")
```

Printed output:

```
INPUTS
zero-field polarization P0: 0.08 C/m^2
band gap of AlN (rough): 6 eV
static relative permittivity of AlN (rough): 9
vacuum permittivity: 8.8542e-12 F/m
elementary charge: 1.6022e-19 C
RESULTS
P0 as elementary charges per area: 0.499 nm^-2
net face charge after response: 0.00889 C/m^2
field in the layer: 1.004 V/nm
critical thickness: 5.98 nm
critical thickness: 113 bohr
lower value (gap 5.5 eV, eps_r 8.5): 5.2 nm
upper value (gap 6.5 eV, eps_r 9.5): 6.8 nm
WITHOUT DIELECTRIC RESPONSE (eps_r = 1)
field: 9.04 V/nm
thickness: 0.66 nm
INDEPENDENT NUMERICAL CHECKS (no confinement or band filling)
disc radius in Coulomb integration: 10000 nm
thickness from integration and root search: 5.978 nm
transferred fraction of P0 at 0.9 t_crit: 0.000
transferred fraction of P0 at 1.1 t_crit: 0.091
transferred fraction of P0 at 2 t_crit: 0.500
transferred electrons at 2 t_crit: 0.250 nm^-2
potential drop at 2 t_crit: 6.00 V
all tests passed
```
